# Projecting gate-oxide breakdown life from test to use voltage: a numerical check

```python
"""Oxide breakdown lifetime projection.
Result under test: the voltage at which a product of area ratio R has a
failed fraction F after time t is
    V = V0 * ((eta0/t) * (-ln(1-F)/R)**(1/beta))**(1/n)
eta0: characteristic life (63.2 % failed) of the test area at voltage V0
beta: Weibull slope; n: exponent of the law eta(V) = eta0*(V/V0)**(-n)
R: product area / test area. Breakdown spots are taken as independent.
The numerical road finds V by root search on the product's survival, and
area scaling is tested on minima of randomly drawn lifetimes.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.stats import binom, weibull_min

V_TEST, LIFE_TEST, SLOPE, EXPONENT = 3.0, 1000.0, 1.2, 44.0
AREA_RATIO, FRACTION = 10000, 1e-4
USE_TIME = 10 * constants.Julian_year
THICKNESS_NM = 2.0
rng = np.random.default_rng(12345)


def power_life(voltage, exponent=EXPONENT, v_test=V_TEST):
    return LIFE_TEST * (voltage / v_test) ** (-exponent)


def exponential_life(voltage):
    """Same life and same local slope as the power law at V_TEST."""
    return LIFE_TEST * np.exp(EXPONENT / V_TEST * (V_TEST - voltage))


def failed(life, slope=SLOPE):
    """Failed fraction of products: all test areas must survive."""
    log_survival_one = weibull_min.logsf(USE_TIME, slope, scale=life)
    return -np.expm1(AREA_RATIO * log_survival_one)


def solve_voltage(failed_at):
    return brentq(lambda v: failed_at(v) - FRACTION, 0.8, 2.0, xtol=1e-11)


def projected_voltage(life_test, slope):
    """Closed formula under test."""
    hazard = -np.log1p(-FRACTION)
    inner = life_test / USE_TIME * (hazard / AREA_RATIO) ** (1 / slope)
    return V_TEST * inner ** (1 / EXPONENT)


# Main result: closed formula against root search
v_formula = projected_voltage(LIFE_TEST, SLOPE)
v_use = solve_voltage(lambda v: failed(power_life(v)))
assert abs(v_use - v_formula) < 1e-7
assert abs(v_use - 1.59) < 0.005

# Factors of the required life, and the voltage after each of them
time_factor = USE_TIME / LIFE_TEST
area_factor = AREA_RATIO ** (1 / SLOPE)
tail_factor = (-np.log1p(-FRACTION)) ** (-1 / SLOPE)
total_factor = time_factor * area_factor * tail_factor
assert abs(power_life(v_use) / LIFE_TEST / total_factor - 1) < 1e-6
v_time = V_TEST * time_factor ** (-1 / EXPONENT)
v_area = V_TEST * (time_factor * area_factor) ** (-1 / EXPONENT)

# Area scaling: first failure among many independently drawn test areas
n_products = 2000
first_failure = np.concatenate([
    LIFE_TEST * rng.weibull(SLOPE, (100, AREA_RATIO)).min(axis=1)
    for _ in range(n_products // 100)])
life_product = LIFE_TEST / area_factor
life_sampled = np.quantile(first_failure, 1 - np.exp(-1))
slope_sampled = np.pi / np.sqrt(6) / np.std(np.log(first_failure))
early_sampled = np.quantile(first_failure, 0.1)
early_formula = life_product * (-np.log(0.9)) ** (1 / SLOPE)
# tolerances are about four standard errors of 2000 sampled products
assert abs(np.log(life_sampled / life_product)) < 0.10
assert abs(slope_sampled / SLOPE - 1) < 0.10
assert abs(np.log(early_sampled / early_formula)) < 0.25

# Steepness: failed fraction varies as V**(n*beta) near the answer
step = 1e-4
steepness = (np.log(failed(power_life(v_use * np.exp(step))))
             - np.log(failed(power_life(v_use * np.exp(-step))))) / (2 * step)
assert abs(steepness / (EXPONENT * SLOPE) - 1) < 1e-3
overvoltage_failed = failed(power_life(1.05 * v_use))
overvoltage_life = power_life(v_use) / power_life(1.05 * v_use)

# Exponential voltage law
v_exponential = solve_voltage(lambda v: failed(exponential_life(v)))
v_exp_formula = V_TEST * (1 - np.log(total_factor) / EXPONENT)
assert abs(v_exponential - v_exp_formula) < 1e-7
assert v_exponential < v_use

# Other exponents and slopes
v_exponent = {n: solve_voltage(lambda v: failed(power_life(v, exponent=n)))
              for n in (40.0, 48.0)}
v_slope = {b: solve_voltage(lambda v: failed(power_life(v), slope=b))
           for b in (1.1, 1.3)}
assert v_exponent[40.0] < v_use < v_exponent[48.0]
assert v_slope[1.1] < v_use < v_slope[1.3]

# Sampling spread: maximum-likelihood fits to many sets of test devices
n_devices, n_sets = 50, 2000
samples = rng.weibull(SLOPE, (n_sets, n_devices))
logs = np.log(samples)
low, high = np.full(n_sets, 0.2), np.full(n_sets, 10.0)
for _ in range(50):
    middle = (low + high) / 2
    weights = np.exp(middle[:, None] * logs)
    score = ((weights * logs).sum(axis=1) / weights.sum(axis=1)
             - 1 / middle - logs.mean(axis=1))
    low = np.where(score < 0, middle, low)
    high = np.where(score < 0, high, middle)
fit_slope = (low + high) / 2
fit_life = LIFE_TEST * np.mean(
    samples ** fit_slope[:, None], axis=1) ** (1 / fit_slope)
library_slope, _, library_scale = weibull_min.fit(samples[0], floc=0)
# the library's simplex search stops at about 1e-4
assert abs(library_slope / fit_slope[0] - 1) < 2e-3
assert abs(library_scale * LIFE_TEST / fit_life[0] - 1) < 2e-3
v_fits = projected_voltage(fit_life, fit_slope)
v_fit_low, v_fit_mid, v_fit_high = np.quantile(v_fits, [0.05, 0.5, 0.95])
assert v_fit_low < v_use < v_fit_high

# Test at 300 K, use at 378 K, thermally activated life
ACTIVATION_EV, T_COLD, T_USE = 0.6, 300.0, 378.0
boltzmann_ev = constants.k / constants.e
thermal_factor = np.exp(ACTIVATION_EV / boltzmann_ev
                        * (1 / T_COLD - 1 / T_USE))
v_thermal = solve_voltage(lambda v: failed(power_life(v) / thermal_factor))
assert abs(v_thermal - v_use * thermal_factor ** (-1 / EXPONENT)) < 1e-7

# Series voltage drop during the test
SERIES_DROP = 0.05
v_series = solve_voltage(
    lambda v: failed(power_life(v, v_test=V_TEST - SERIES_DROP)))
assert abs(v_series - v_use * (1 - SERIES_DROP / V_TEST)) < 1e-7

# Product-to-product normal spread of ln(life), by Gauss-Hermite quadrature
SPREAD = 1.0
nodes, node_weights = np.polynomial.hermite.hermgauss(60)
life_multipliers = np.exp(SPREAD * np.sqrt(2) * nodes)


def failed_with_spread(voltage):
    values = failed(power_life(voltage) * life_multipliers)
    return np.dot(node_weights, values) / np.sqrt(np.pi)


spread_factor = failed_with_spread(v_use) / FRACTION
# saturation of the failed fraction corrects the formula by below 1e-3
assert abs(spread_factor / np.exp((SLOPE * SPREAD) ** 2 / 2) - 1) < 2e-3
v_spread = solve_voltage(failed_with_spread)


# One breakdown tolerated: at least two broken test areas mean failure
def failed_two(voltage):
    p_one = weibull_min.cdf(USE_TIME, SLOPE, scale=power_life(voltage))
    return binom.sf(1, AREA_RATIO, p_one)


v_two = solve_voltage(failed_two)
mean_two = brentq(lambda x: 1 - (1 + x) * np.exp(-x) - FRACTION, 1e-4, 0.1)
v_two_formula = v_use * (np.sqrt(2 * FRACTION) / FRACTION) ** (
    1 / (EXPONENT * SLOPE))
# the small-mean formula leaves out a relative term of order the mean
assert abs(v_two - v_two_formula) < 5e-4

alternatives = [v_exponential, *v_exponent.values(), *v_slope.values(),
                v_fit_low, v_fit_high, v_thermal, v_series, v_spread, v_two]
assert max(abs(v - v_use) for v in alternatives) == abs(v_exponential - v_use)

print(f"Test voltage: {V_TEST:.1f} V")
print(f"Characteristic life in test: {LIFE_TEST:.0f} s")
print(f"Weibull slope: {SLOPE:.1f} (no unit)")
print(f"Voltage exponent: {EXPONENT:.0f} (no unit)")
print(f"Area ratio: {AREA_RATIO} (no unit)")
print(f"Allowed failed fraction: {FRACTION * 1e6:.0f} ppm")
print(f"Ten years: {USE_TIME:.4e} s")
print(f"Time factor: {time_factor:.4e} (no unit)")
print(f"Area factor: {area_factor:.1f} (no unit)")
print(f"Percentile factor: {tail_factor:.1f} (no unit)")
print(f"Total life factor: {total_factor:.4e} (no unit)")
print(f"Natural log of total factor: {np.log(total_factor):.3f} (no unit)")
print(f"Required test-area life: {total_factor * LIFE_TEST:.4e} s")
print(f"Voltage after time factor only: {v_time:.3f} V")
print(f"Voltage after time and area factors: {v_area:.3f} V")
print(f"Allowed use voltage, formula: {v_formula:.4f} V")
print(f"Allowed use voltage, root search: {v_use:.4f} V")
for v in (1.58, 1.59):
    print(f"Failed fraction at {v:.2f} V: {failed(power_life(v))*1e6:.0f} ppm")
print(f"Product life at 3.0 V, formula: {life_product:.4f} s")
print(f"Product life at 3.0 V, sampled: {life_sampled:.4f} s")
print(f"Product slope, sampled: {slope_sampled:.3f} (no unit)")
print(f"Sampled products: {n_products} (count)")
print(f"Power of V in failed fraction: {steepness:.1f} (no unit)")
print(f"Life loss factor at 5 % overvoltage: {overvoltage_life:.2f} (no unit)")
print(f"Failed at 5 % overvoltage: {overvoltage_failed * 1e6:.0f} ppm")
print(f"Rough oxide thickness: {THICKNESS_NM:.1f} nm")
print(f"Nominal test field: {10 * V_TEST / THICKNESS_NM:.1f} MV/cm")
print(f"Nominal use field: {10 * v_use / THICKNESS_NM:.1f} MV/cm")
print(f"Use voltage, exponential law: {v_exponential:.3f} V")
for n, v in v_exponent.items():
    print(f"Use voltage, exponent {n:.0f}: {v:.3f} V")
for b, v in v_slope.items():
    print(f"Use voltage, slope {b:.1f}: {v:.3f} V")
print(f"Devices per fitted set: {n_devices} (count)")
print(f"Fitted sets: {n_sets} (count)")
print(f"Fitted use voltage, 5 % quantile: {v_fit_low:.3f} V")
print(f"Fitted use voltage, median: {v_fit_mid:.3f} V")
print(f"Fitted use voltage, 95 % quantile: {v_fit_high:.3f} V")
print(f"Rough activation energy: {ACTIVATION_EV:.1f} eV")
print(f"Cold test temperature: {T_COLD:.0f} K")
print(f"Use temperature: {T_USE:.0f} K")
print(f"Thermal life loss factor: {thermal_factor:.0f} (no unit)")
print(f"Use voltage after cold test: {v_thermal:.3f} V")
print(f"Series drop in test: {SERIES_DROP:.2f} V")
print(f"Use voltage with series drop: {v_series:.3f} V")
print(f"Spread of ln(life) among products: {SPREAD:.1f} (no unit)")
print(f"Failure increase from spread: {spread_factor:.3f} (no unit)")
print(f"Use voltage with spread: {v_spread:.3f} V")
print(f"Mean breakdowns, one tolerated: {mean_two:.5f} (count)")
print(f"Use voltage, one breakdown tolerated: {v_two:.3f} V")
print("ALL CHECKS PASSED")
```

Printed output:

```
Test voltage: 3.0 V
Characteristic life in test: 1000 s
Weibull slope: 1.2 (no unit)
Voltage exponent: 44 (no unit)
Area ratio: 10000 (no unit)
Allowed failed fraction: 100 ppm
Ten years: 3.1558e+08 s
Time factor: 3.1558e+05 (no unit)
Area factor: 2154.4 (no unit)
Percentile factor: 2154.3 (no unit)
Total life factor: 1.4647e+12 (no unit)
Natural log of total factor: 28.013 (no unit)
Required test-area life: 1.4647e+15 s
Voltage after time factor only: 2.250 V
Voltage after time and area factors: 1.890 V
Allowed use voltage, formula: 1.5872 V
Allowed use voltage, root search: 1.5872 V
Failed fraction at 1.58 V: 79 ppm
Failed fraction at 1.59 V: 110 ppm
Product life at 3.0 V, formula: 0.4642 s
Product life at 3.0 V, sampled: 0.4540 s
Product slope, sampled: 1.216 (no unit)
Sampled products: 2000 (count)
Power of V in failed fraction: 52.8 (no unit)
Life loss factor at 5 % overvoltage: 8.56 (no unit)
Failed at 5 % overvoltage: 1314 ppm
Rough oxide thickness: 2.0 nm
Nominal test field: 15.0 MV/cm
Nominal use field: 7.9 MV/cm
Use voltage, exponential law: 1.090 V
Use voltage, exponent 40: 1.489 V
Use voltage, exponent 48: 1.674 V
Use voltage, slope 1.1: 1.538 V
Use voltage, slope 1.3: 1.630 V
Devices per fitted set: 50 (count)
Fitted sets: 2000 (count)
Fitted use voltage, 5 % quantile: 1.491 V
Fitted use voltage, median: 1.597 V
Fitted use voltage, 95 % quantile: 1.700 V
Rough activation energy: 0.6 eV
Cold test temperature: 300 K
Use temperature: 378 K
Thermal life loss factor: 120 (no unit)
Use voltage after cold test: 1.423 V
Series drop in test: 0.05 V
Use voltage with series drop: 1.561 V
Spread of ln(life) among products: 1.0 (no unit)
Failure increase from spread: 2.054 (no unit)
Use voltage with spread: 1.566 V
Mean breakdowns, one tolerated: 0.01421 (count)
Use voltage, one breakdown tolerated: 1.743 V
ALL CHECKS PASSED
```
